# The alloy scattering potential and the volume that belongs with it

Anyone computing the alloy-limited mobility of a ternary semiconductor $A_xB_{1-x}C$ has to insert an alloy potential $U$ into a scattering rate, and has to decide which volume $\Omega$ and which density of states belong with that number. In the Born approximation the rate contains $U$ only through a product of the form $\Omega U^2 g(E)$. A value of $U$ fitted to an alloy-limited mobility with $\Omega=a^3$ and reused with $\Omega=a^3/4$ gives a mobility four times the one it was fitted to. The decision is settled by finding which quantity the scattering fixes and which volume the crystal itself supplies.

Let species A or B occupy $N$ sites $\mathbf R_i$ in a crystal of volume $V$, and let $\Omega_0=V/N$ be the volume per random site. The cubic cell of zinc blende, of edge $a$, holds four sites of the mixed sublattice, so $\Omega_0=a^3/4$. In a diamond-type alloy all eight sites of the cube are random and $\Omega_0=a^3/8$. Assume that the atoms sit on the ideal lattice and that the one-electron potential is a spin-independent sum of site terms $v_A$, $v_B$. With $n_i=1$ for A (probability $x$) and $n_i=0$ for B, the potential of the mixed sites is

$$\sum_i\big[n_iv_A+(1-n_i)v_B\big]=\sum_i\big[xv_A+(1-x)v_B\big]+\sum_i c_i\,u(\mathbf r-\mathbf R_i),$$

where $c_i=n_i-x$ and $u=v_A-v_B$; the identity follows on substituting $n_i=x+c_i$. The first sum is periodic and, with the fixed sublattice, defines the virtual crystal and its Bloch states. The second sum, $\delta V$, scatters. Since $c_i$ equals $1-x$ with probability $x$ and $-x$ with probability $1-x$,

$$\langle c_i\rangle=x(1-x)-(1-x)x=0,\qquad \langle c_i^2\rangle=x(1-x)^2+(1-x)x^2=x(1-x).$$

If different sites are occupied independently, $\langle c_ic_j\rangle=\langle c_i\rangle\langle c_j\rangle=0$ for $i\ne j$, so $\langle c_ic_j\rangle=x(1-x)\delta_{ij}$.

Write the Bloch states of one non-degenerate valley as $\psi_{\mathbf k}=V^{-1/2}e^{i\mathbf k\cdot\mathbf r}\phi_{\mathbf k}(\mathbf r)$, with $\mathbf k$ measured from the valley minimum (the wave vector of the minimum is absorbed in $\phi$) and $|\phi_{\mathbf k}|^2$ of unit average over a cell. In the term for site $i$, shift the integration variable by $\mathbf R_i$. The product $\phi^*_{\mathbf k'}\phi_{\mathbf k}$ is periodic and is unchanged by a lattice translation, while the plane wave leaves a phase. With $\mathbf q=\mathbf k-\mathbf k'$,

$$M_{\mathbf k'\mathbf k}=\langle\mathbf k'|\delta V|\mathbf k\rangle=\frac1V\sum_ic_i\,e^{i\mathbf q\cdot\mathbf R_i}\int\phi^*_{\mathbf k'}\phi_{\mathbf k}\,e^{i\mathbf q\cdot\mathbf r}\,u(\mathbf r)\,d^3r .$$

For carriers near the band edge and $u$ confined to about one cell, $q$ times the range of $u$ is small and $\phi_{\mathbf k}\approx\phi_0$. The integral is then the constant

$$W=\int|\phi_0(\mathbf r)|^2u(\mathbf r)\,d^3r,$$

an energy times a volume. When a primitive cell holds two random sites they are taken to be equivalent by symmetry, so that both have the same $W$.

The constant $W$ is tied to the band edge. Changing the composition of the virtual crystal by $dx$ at fixed lattice adds $dx\sum_iu(\mathbf r-\mathbf R_i)$ to its potential, and first-order perturbation theory, which is exact for a derivative, gives $dE_c=dx\,NW/V$. This defines a natural energy,

$$U_0\equiv\frac{W}{\Omega_0}=\frac{dE_c}{dx}\bigg|_{\rm virtual\ crystal}.$$

It is the slope of one band edge on an absolute energy scale, not the slope of the gap, and the offset between the end compounds, taken on the same lattice, is its average over $0\le x\le1$, so the two coincide at every $x$ only if $W$ does not change with $x$. In a tight-binding model with an on-site difference $\Delta$, the same argument gives $U_0=p\Delta$, where $p$ is the weight of the band-edge state on the random sites.

The average squared matrix element follows from the second moment, which keeps only the diagonal terms, where the phases cancel:

$$\langle|M|^2\rangle=\frac{W^2}{V^2}\sum_{ij}\langle c_ic_j\rangle e^{i\mathbf q\cdot(\mathbf R_i-\mathbf R_j)}=\frac{W^2}{V^2}Nx(1-x)=\frac{x(1-x)}{V}\,\frac{W^2}{\Omega_0}.$$

Two volumes of different origin appear here: $W$ carries the volume over which one atom's potential acts, and $1/\Omega_0$ is the density of scatterers. Scattering fixes only the combination

$$S\equiv\frac{W^2}{\Omega_0}=\Omega_0U_0^2 .$$

The numerical check tests both ingredients. Exact enumeration of all occupations of 10 sites at arbitrary positions gives $2.1000=10\times0.3\times0.7$ for the averaged squared sum. For a diatomic chain, $\langle|M|^2\rangle$ summed over sites with the diagonalized Bloch vectors is compared with $x(1-x)U_0^2/N$, where $U_0$ comes from a finite difference of the band edge and $N$ counts random sites. The ratios are $1.0001$ with one sublattice random ($dE/dx=0.5202\,t$, with $t$ the hopping) and $1.0000$ with both random ($0.8000\,t$, and twice as many random sites).

Independence of the sites is a real restriction. With short-range order, $\langle c_ic_j\rangle=x(1-x)\alpha_{ij}$, the factor $N$ becomes $\sum_{ij}\alpha_{ij}\cos\mathbf q\cdot(\mathbf R_i-\mathbf R_j)$, the sine terms cancelling between $ij$ and $ji$. For $q$ small against the inverse correlation length this multiplies $S$ by $1+\sum_{j\ne i}\alpha_{ij}$, above one for clustering and below one for ordering. For a chain in which the mean of $c_{j+1}$, conditional on the occupation of all earlier sites, is $\lambda c_j$, repeated use of that rule gives $\alpha_{ij}=\lambda^{|i-j|}$; enumeration with $\lambda=0.4$ and a phase step of $0.2$ per site agrees with the cosine sum and gives $4.29$ in place of $2.10$. The ratio, $2.04$, is below the small-$q$ factor of an infinite chain, $(1+\lambda)/(1-\lambda)=2.33$, because $q$ is finite and the chain has only ten sites. A $U$ fitted to a mobility absorbs this factor.

The golden rule gives the rate $P_{\mathbf k\mathbf k'}=(2\pi/\hbar)\langle|M|^2\rangle\,\delta(E_{\mathbf k}-E_{\mathbf k'})$. The perturbation does not act on spin, so the final states are those of one spin. For $E=\hbar^2k^2/2m$ the number of such states per volume below $k$ is $(4\pi k^3/3)/(2\pi)^3=k^3/6\pi^2$. Its derivative, with $dk/dE=m/\hbar^2k$ and $k=\sqrt{2mE}/\hbar$, is

$$g(E)=\frac{k^2}{2\pi^2}\frac{m}{\hbar^2k}=\frac{m^{3/2}\sqrt{2E}}{2\pi^2\hbar^3}.$$

Because $\langle|M|^2\rangle$ does not depend on $\mathbf k'$, it comes out of the sum $\sum_{\mathbf k'}\to V\int g(E')\,dE'$, the volume $V$ cancels, and

$$\frac1{\tau(E)}=\frac{2\pi}{\hbar}\,x(1-x)\,\Omega_0U_0^2\,g(E)=\frac{\sqrt2\,m^{3/2}\,x(1-x)\,S\,\sqrt E}{\pi\hbar^4}.$$

This is the Born result for intravalley scattering. It vanishes in the pure compounds and, at fixed $m$ and $S$, is symmetric about $x=1/2$. In a many-valley band a short-range $u$ also couples different valleys, each pair with its own integral over $\phi^*_{\rm final}\phi_{\rm initial}u$, and these rates add.

The time that enters the mobility comes from the Boltzmann equation. For electrons of charge $-e$ in a field $\mathbf F$, $\hbar\dot{\mathbf k}=-e\mathbf F$. Put $f=f_0(E)+\delta f$ and use $\nabla_{\mathbf k}f_0=\hbar\mathbf v\,\partial f_0/\partial E$. The scattering is elastic and $P$ is symmetric, so the products $f_{\mathbf k}f_{\mathbf k'}$ from the Pauli factors cancel between gain and loss, and $f_0$ drops out of the difference. To first order in $\mathbf F$,

$$-e\,\mathbf F\cdot\mathbf v\,\frac{\partial f_0}{\partial E}=\sum_{\mathbf k'}P_{\mathbf k\mathbf k'}\,(\delta f_{\mathbf k'}-\delta f_{\mathbf k}).$$

Try $\delta f_{\mathbf k}=\chi(E)\,\hat{\mathbf k}\cdot\mathbf F$. If $P$ depends on direction only through the angle $\theta$ between $\mathbf k$ and $\mathbf k'$, averaging $\hat{\mathbf k}'$ over the azimuth about $\hat{\mathbf k}$ leaves $\hat{\mathbf k}\cos\theta$, and the right side is $-\delta f_{\mathbf k}/\tau_m$ with

$$\frac1{\tau_m}=\sum_{\mathbf k'}P_{\mathbf k\mathbf k'}(1-\cos\theta),\qquad \delta f=e\tau_m\,\mathbf F\cdot\mathbf v\,\frac{\partial f_0}{\partial E}.$$

For constant $W$ the rate is the same in all directions, $\cos\theta$ averages to zero, and $\tau_m=\tau$.

Treating $W$ as constant neglects both the finite range of $u$ and the change of the Bloch factor $\phi_{\mathbf k}$ with $\mathbf k$. The range part alone can be sized with a spherical well of depth $U$, radius $r_0$ and volume $v=4\pi r_0^3/3$, taking $|\phi|^2=1$; in a light-mass, narrow-gap band the Bloch-factor part can be much larger. The angular average of $e^{i\mathbf q\cdot\mathbf r}$ is $\sin(qr)/qr\approx1-q^2r^2/6$, so

$$W(q)\approx4\pi U\Big(\frac{r_0^3}{3}-\frac{q^2r_0^5}{30}\Big)=Uv\Big(1-\frac{q^2r_0^2}{10}\Big),$$

and $W^2$ carries the factor $1-q^2r_0^2/5$. On the energy shell $q^2=2k^2(1-c)$ with $c=\cos\theta$. Since $\int_{-1}^1(1-c)\,dc=2$ and $\int_{-1}^1(1-c)^2dc=8/3$, the weighted mean of $1-c$ is $4/3$, and to leading order $1/\tau_m$ is multiplied by $1-\tfrac15\cdot2\cdot\tfrac43k^2r_0^2=1-\tfrac8{15}k^2r_0^2$. A direct quadrature of the golden rule for the well tests this correction, and tests $\tau_m=\tau$ and $g(E)$ for a well shrunk to negligible radius.

The current density is $\mathbf j=-(2e/V)\sum_{\mathbf k}\mathbf v\,\delta f$, the 2 counting spins. With the angular average $v_x^2\to v^2/3=2E/3m$,

$$\sigma=2e^2\int g\,\tau\,\frac{2E}{3m}\Big(-\frac{\partial f_0}{\partial E}\Big)dE .$$

The density is $n=2\int gf_0\,dE$. Because $g\propto E^{1/2}$ has the antiderivative $\tfrac23Eg$, integration by parts gives $n=\tfrac43\int Eg\,(-\partial f_0/\partial E)\,dE$, the boundary terms vanishing. The factors $4/3$ cancel in $\mu=\sigma/ne$, and so do the spin factors:

$$\mu=\frac em\langle\tau\rangle,\qquad\langle\tau\rangle=\frac{\int\tau E^{3/2}(-\partial f_0/\partial E)\,dE}{\int E^{3/2}(-\partial f_0/\partial E)\,dE}.$$

Set $s=E/kT$, $\tau=\tau(kT)\,s^{-1/2}$ and $f_0=1/(e^{s-\eta}+1)$, where $\eta kT$ is the chemical potential above the band edge. Integrating by parts once in each integral, the numerator is $\tau(kT)\int_0^\infty f_0\,ds=\tau(kT)\ln(1+e^\eta)$, and the denominator is $\tfrac32\int_0^\infty s^{1/2}f_0\,ds=\tfrac32\Gamma(\tfrac32)F_{1/2}(\eta)=\Gamma(\tfrac52)F_{1/2}(\eta)$, with $F_{1/2}=\Gamma(\tfrac32)^{-1}\int_0^\infty s^{1/2}f_0\,ds$. As $\Gamma(\tfrac52)=3\sqrt\pi/4$,

$$\mu=\frac{4}{3\sqrt\pi}\,\frac{e\,\tau(kT)}{m}\,\frac{\ln(1+e^\eta)}{F_{1/2}(\eta)}.$$

For non-degenerate carriers, $e^\eta\ll1$, we have $f_0\to e^{\eta-s}$, so both $\ln(1+e^\eta)$ and $F_{1/2}$ tend to $e^\eta$ and their ratio tends to one. Inserting $\tau(kT)=\pi\hbar^4/[\sqrt2\,m^{3/2}x(1-x)S\sqrt{kT}]$ and using $4\pi/(3\sqrt{2\pi})=2\sqrt{2\pi}/3$,

$$\mu_{\rm nd}=\frac{2\sqrt{2\pi}}{3}\,\frac{e\hbar^4}{m^{5/2}\,x(1-x)\,\Omega_0U_0^2\,\sqrt{kT}} .$$

The scatterers are frozen, and temperature enters only through the energy of the carriers. Since $v\propto E^{1/2}$ and $\tau\propto E^{-1/2}$, the mean free path $v\tau$ is the same for all carriers, and faster carriers cover it sooner. The $T^{-1/2}$ law therefore holds for non-degenerate statistics, a parabolic band, $m$ and $S$ independent of temperature, and alloy scattering alone or joined only by other frozen short-range scatterers, whose rate is also proportional to $\sqrt E$. With other elastic mechanisms present the rates add inside $\tau(E)$ before the average is taken.

Degeneracy removes the law. At $\eta=2$ the factor $\ln(1+e^\eta)/F_{1/2}$ is $0.7532$. At fixed density, $n=2g(kT)\,kT\,\Gamma(\tfrac32)F_{1/2}$ can be used to eliminate $F_{1/2}$, and $\tau(kT)g(kT)$ is independent of $T$, so $\mu\propto kT\ln(1+e^\eta)/n$ for any $\eta$. For $\eta\gg1$ the numerator is the chemical potential, which tends to $E_F=(\hbar^2/2m)(3\pi^2n)^{2/3}$. Then $-\partial f_0/\partial E$ acts as a delta function, $\mu\to e\tau(E_F)/m\propto E_F^{-1/2}\propto n^{-1/3}$, and the temperature drops out. The leading correction comes from expanding $s^{3/2}$ about $\eta$ in $\int s^{3/2}(-f_0')\,ds$, which is proportional to $n/T^{3/2}$. The second moment of $-f_0'$ about $\eta$ is $\pi^2/3$ and the second derivative of $s^{3/2}$ is $\tfrac34s^{-1/2}$, so the integral is $\eta^{3/2}(1+\pi^2/8\eta^2)$. Setting this equal to $(E_F/kT)^{3/2}$ and raising to the power $2/3$ gives

$$\mu\approx\frac{e\tau(E_F)}{m}\Big[1-\frac{\pi^2}{12}\Big(\frac{kT}{E_F}\Big)^2\Big].$$

A measured alloy-limited mobility, with $m$ and $x$ known, returns $S$ and nothing more. A $U$ fitted to such a mobility is $S$ passed through a convention; three kinds of convention are considered here. In the first, the rate is written $(2\pi/\hbar)x(1-x)\Omega U^2g$ with some other volume $\Omega$. Equating $\Omega U^2=\Omega_0U_0^2$ gives

$$U=U_0\sqrt{\Omega_0/\Omega},$$

so for zinc blende the cube $a^3$ gives $U_0/2$ and the volume per atom $a^3/8$ gives $\sqrt2\,U_0$. In the second, $g$ counts both spins while the prefactor $2\pi/\hbar$ is kept; then $2\Omega_0U^2=\Omega_0U_0^2$ and $U=U_0/\sqrt2$. In the third, the volume is that of a well of depth $U$ placed on sites of the true density. Then $W=Uv$, $S=U^2v^2/\Omega_0$, and

$$U=U_0\,\frac{\Omega_0}{v},$$

which depends on the chosen volume through its first power and not its square root. A well of volume $a^3/8$ gives $2U_0$, whereas the same volume used as a label gave $\sqrt2\,U_0$: the relabelling amounts to changing the well volume and the site density together. For a well whose radius is the zinc-blende bond length, $r_0=\sqrt3a/4$,

$$v=\frac{4\pi}{3}\frac{3\sqrt3}{64}a^3=\frac{\sqrt3\pi}{16}a^3,\qquad\frac v{\Omega_0}=\frac{\sqrt3\pi}{4},\qquad S=\frac{3\pi^2}{16}\,\Omega_0U^2,$$

and the rate reads $(3\pi^3/8\hbar)\,x(1-x)\,\Omega_0U^2g(E)$, since $2\pi\cdot3\pi^2/16=3\pi^3/8$. Such a formula displays the primitive volume, yet its $U$ is $4U_0/\sqrt3\pi$. The conventions give the same mobility when each is used with its own $U$, but only $U_0$ is the virtual-crystal band-edge slope, so a computed $dE_c/dx$ may be fed only into the form with $\Omega_0$, one spin and $2\pi/\hbar$, or into one with the same product of prefactor, volume and density of states. If a value $U$ from another convention is put into that form, $\mu$ is multiplied by $(U_0/U)^2$.

The Born approximation has a leading correction that limits how literally a fitted $U$ can be read. Take a lattice with one orbital per site, $\delta V=U_0\sum_ic_i|i\rangle\langle i|$, and expand the averaged Green function in $\delta V$. The first-order term vanishes. In second order $\langle c_ic_j\rangle$ forces $i=j$, and in third order $\langle c_ic_jc_l\rangle$ vanishes unless all three sites coincide, because any site appearing once averages to zero. The third moment is $x(1-x)^3-(1-x)x^3=x(1-x)[(1-x)^2-x^2]=x(1-x)(1-2x)$. Between scatterings on the same site the electron propagates with the local Green function $G_0(E)=\langle i|(E+i0-H_0)^{-1}|i\rangle$, so the self-energy through third order is

$$\Sigma=x(1-x)U_0^2G_0+x(1-x)(1-2x)U_0^3G_0^2 .$$

The probability of remaining in the state decays at the rate $-2\,{\rm Im}\,\Sigma/\hbar$, and ${\rm Im}\,G_0=-\pi\rho$, with $\rho$ the density of states per site, equal to $\Omega_0g$ near the band bottom. The first term reproduces the golden rule. With ${\rm Im}\,G_0^2=2\,{\rm Re}\,G_0\,{\rm Im}\,G_0$, the second multiplies it by

$$1+2(1-2x)\,U_0\,{\rm Re}\,G_0(E).$$

Near the band bottom most states lie above $E$ and ${\rm Re}\,G_0<0$, so for $x<1/2$ a repulsive minority species ($U_0>0$) scatters less than the Born rate and an attractive one more. ${\rm Re}\,G_0$ is an integral over the whole band and cannot be had from $m$ alone. The real part of the first term, $x(1-x)U_0^2\,{\rm Re}\,G_0$, bends the band edge of the real alloy away from the virtual-crystal one, so a measured slope equals $U_0$ only to first order in $u$. Size mismatch between A and B adds long-range strain fields, which the ideal-lattice assumption leaves out.

The volume $a^3/4$ and the third-order factor are both tested by a calculation in which no volume is inserted. On an fcc lattice with nearest-neighbour hopping $t$, each of the three products in $\varepsilon=12t-4t\sum\cos(k_\alpha a/2)\cos(k_\beta a/2)$ expands as $1-a^2(k_\alpha^2+k_\beta^2)/8$, so $\varepsilon\approx ta^2k^2$ and $\hbar^2/2m=ta^2$. The density of states per site, counted on a grid of Bloch phases with a Gaussian broadening of $0.05\,t$, is $1.016$ times $(a^3/4)g$ at $E=0.3\,t$. Band states of energy $1.016\,t$ were then propagated in time on $56^3$ sites with $x=0.25$ and $U_0=\pm t$. The survival probability decays at $0.00730\,t/\hbar$ for $U_0>0$ and $0.00924\,t/\hbar$ for $U_0<0$. Odd orders cancel in the mean, $0.00827$, which is 3% above the Born rate with the lattice density of states, $0.00802$, and 10% above the parabolic formula with $a^3/4$, $0.00752$; volumes $a^3/8$ or $a^3/2$ would halve or double the last figure. The gap between the two Born rates is non-parabolicity. The quartic terms of the three products sum to $(a^4/16)\big[\tfrac1{12}\sum k_\alpha^4+\tfrac14\sum_{\alpha<\beta}k_\alpha^2k_\beta^2\big]$, and the angular averages $\tfrac35k^4$ and $\tfrac15k^4$ turn this into $a^4k^4/160$, so $\varepsilon\approx t(ka)^2-t(ka)^4/40$. Then $(ka)^3\approx(E/t)^{3/2}(1+3E/80t)$, whose derivative multiplies $g$ by $1+E/16t=1.064$, close to $0.00802/0.00752=1.066$. The remaining 3% is plausibly the sampling noise of one finite configuration together with even higher orders, a conjecture, since the calculation does not separate them. The asymmetry $(0.00730-0.00924)/(0.00730+0.00924)=-0.117$ compares with $2(1-2x)U_0\,{\rm Re}\,G_0=-0.116$; with one configuration and the higher orders not separated, this confirms the sign and size of the term (the test requires agreement within 20%), not its last digits.

For a worked case take round model parameters: zinc blende with $a=0.6$ nm, $m=0.05\,m_e$, $x=0.3$ and $U_0=1.0$ eV. Then $x(1-x)=0.210$, $\Omega_0=0.6^3/4=0.0540$ nm³, $W=0.0540$ eV nm³, $S=0.0540$ eV² nm³ and $\hbar^2/2m=0.7620$ eV nm². At 300 K, $kT=25.852$ meV. In terms of $\hbar^2/2m$ the density of states is $g=\sqrt E/[4\pi^2(\hbar^2/2m)^{3/2}]$, so

$$g(kT)=\frac{\sqrt{0.025852}}{4\pi^2\times0.7620^{3/2}}=6.123\times10^{-3}\ {\rm eV^{-1}\,nm^{-3}},$$

$$\frac{\hbar}{\tau(kT)}=2\pi\times0.210\times0.0540\times6.123\times10^{-3}\ {\rm eV}=0.436\ {\rm meV}.$$

This is $1/\tau=6.628\times10^{11}$ s⁻¹, or $\tau(kT)=1.509$ ps. The level width is $0.436/25.852=0.0169$ of the thermal energy, so the states are well defined and the Boltzmann description applies. The ratio $\hbar/\tau E$ grows as $E^{-1/2}$ and the description fails very close to the band edge, but the weight $s\,e^{-s}$ in the numerator of $\langle\tau\rangle$ vanishes there. The average is $\langle\tau\rangle=0.7523\times1.509=1.135$ ps, and $e\langle\tau\rangle/m$ gives $\mu_{\rm nd}(300\ {\rm K})=3.99\times10^4$ cm²/Vs $=3.99$ m²/Vs. At 77 K it is larger by $\sqrt{300/77}=1.974$, namely $7.88\times10^4$ cm²/Vs. Quadrature of the Boltzmann integrals at the fixed density $10^{13}$ cm⁻³ gives the logarithmic slope $-0.5000$ between the two temperatures.

At $n=10^{19}$ cm⁻³ $=0.01$ nm⁻³, $E_F=0.7620\times(3\pi^2\times0.01)^{2/3}=0.3385$ eV, and $e\tau(E_F)/m=(39924/0.7523)\sqrt{0.025852/0.3385}=1.467\times10^4$ cm²/Vs. The quadrature gives 14662 cm²/Vs at 77 K and 14596 cm²/Vs at 300 K, a temperature slope of $-0.0033$, and a density slope of $-0.333$ at 77 K. The extra digits serve only to show the small decrease, which matches the correction derived above: $(\pi^2/12)(0.025852/0.3385)^2=0.0048$, and $14667\times(1-0.0048)=14597$. These are numbers for the parabolic model, which a light-mass band need not follow up to a third of an electronvolt.

The two model corrections differ in size. For the bond-length well, $r_0=0.2598$ nm and $kr_0=0.0479$ at $E=kT$, so the range factor is $1-\tfrac8{15}(0.0479)^2=0.9988$, a change of 0.12% relative to the zero-range rate; this does not include the change of the Bloch factor with $\mathbf k$. For the third-order term, an fcc model with the same mass has $t=0.7620/0.6^2=2.117$ eV. Using ${\rm Re}\,G_0=-0.1132/t$, evaluated at $E=0.3\,t$ and taken to stand for the band bottom, the term is $2\times0.4\times(1.0/2.117)\times(-0.1132)=-0.043$. In this lattice model the rate is thus about 4% below the Born value, which would move the mobility from $4.0\times10^4$ to about $4.2\times10^4$ cm²/Vs, so the second figure of the Born result is already uncertain.

The conventions change the answer by much more. The table lists the $U$ that reproduces the same 300 K mobility in each convention, found by root finding on the mobility integral and checked against the factors above, and the factor by which $\mu$ changes if that $U$ is placed in the $a^3/4$, one-spin formula.

| convention | $U$ (eV) | factor in $\mu$ |
|---|---|---|
| $\Omega=a^3/4$, one spin | 1.000 | 1 |
| $\Omega=a^3$ | 0.500 | 4 |
| $\Omega=a^3/8$ | 1.414 | 0.5 |
| $\Omega=a^3/4$, two-spin $g$ | 0.707 | 2 |
| well, $r_0=\sqrt3a/4$ | 0.735 | 1.851 |
| well of volume $a^3/8$ | 2.000 | 0.25 |

For the bond-length well, $v=0.07346$ nm³ and $v/\Omega_0=1.3603$, so $U=1.0/1.3603=0.735$ eV and the factor is $1.3603^2=1.851=3\pi^2/16$. One model alloy is thus described by values of $U$ from 0.5 to 2.0 eV, and the mobilities obtained by misplacing them run from $1.0\times10^4$ to $1.6\times10^5$ cm²/Vs. To carry a published $U$ into a calculation, read off the prefactor, the volume and the spin count of the rate it came with, and divide that rate by $(2\pi/\hbar)\,x(1-x)\,g(E)$ with the one-spin $g$. The quotient is $S$, which can be used directly or converted to $U_0=\sqrt{S/\Omega_0}$ for comparison with a band-edge slope. A fitted $S$ also belongs to the mass assumed in the fit. For non-degenerate carriers $\mu\propto1/(m^{5/2}S)$ and $S$ scales as $m^{-5/2}$ if that mass is changed; in the degenerate limit at fixed density $E_F\propto1/m$, so $\mu\propto1/(m^{2}S)$ and $S$ scales as $m^{-2}$.

## Computed values

Only the program's output is given here, without the listing.

```
enumeration N=10 x=0.3: <|sum|^2> random = 2.1000
  same, order lam=0.4, q=0.2: 4.2917
chain, one sublattice random: dE/dx = 0.5202 t, |M|^2 ratio = 1.0001
chain, both sublattices random: dE/dx = 0.8000 t, |M|^2 ratio = 1.0000
fcc primitive volume = 0.2500 a^3
E=0.3 t: lattice DOS/(Omega0 g) = 1.0157, ReG0 = -0.1132 1/t
simulation 56^3 sites, x=0.25, |U|=1 t, E = 1.0162 t
  decay rate U>0 = 0.00730, U<0 = 0.00924, mean = 0.00827 t/hbar
  Born lattice DOS = 0.00802, parabolic a^3/4 = 0.00752 t/hbar
  asymmetry = -0.1172, 2(1-2x)U ReG0 = -0.1161
example: a = 0.6 nm, m = 0.05 m_e, x = 0.3, U0 = 1.0 eV
x(1-x) = 0.210; hbar^2/2m = 0.7620 eV nm^2
Omega0 = 0.0540 nm^3; W = 0.0540 eV nm^3; S = 0.0540 eV^2 nm^3
kT(300 K) = 25.852 meV; g(kT) = 6.1229e-03 1/(eV nm^3)
1/tau(kT) = 6.6280e+11 1/s; tau(kT) = 1.5087 ps
<tau>/tau(kT) = 0.7523; <tau> = 1.1350 ps
hbar/(tau kT) = 0.0169
mu_nd(300 K) = 39924 cm^2/Vs = 3.9924 m^2/Vs
mu_nd(77 K) = 78803 cm^2/Vs; ratio 77/300 = 1.9739
dln mu/dln T at n=1e13 cm^-3 = -0.5000
Fermi factor mu/mu_nd at eta=2 = 0.7532
n=1e19 cm^-3: E_F = 0.3385 eV, e tau(E_F)/m = 14667 cm^2/Vs
  mu(77 K) = 14662, mu(300 K) = 14596 cm^2/Vs
  dln mu/dln T = -0.0033, dln mu/dln n (77 K) = -0.3331
well r0 = 0.2598 nm, k r0 at kT = 0.0479, range factor = 0.99878
fcc-model t = 2.117 eV, third-order term = -0.0428
convention: fitted U; mu(300 K) if that U is put in the a^3/4 formula
  Omega=a^3/4, one spin: U = 1.0000 eV; 39924 cm^2/Vs (x1.000)
  Omega=a^3: U = 0.5000 eV; 159695 cm^2/Vs (x4.000)
  Omega=a^3/8: U = 1.4142 eV; 19962 cm^2/Vs (x0.500)
  Omega=a^3/4, two-spin g: U = 0.7071 eV; 79847 cm^2/Vs (x2.000)
  well r0=sqrt(3)a/4: U = 0.7351 eV; 73881 cm^2/Vs (x1.851)
  well of volume a^3/8: U = 2.0000 eV; 9981 cm^2/Vs (x0.250)
well volume = 0.07346 nm^3, v/Omega0 = 1.3603, squared = 1.8506
ALL CHECKS PASSED
```
